**Crossover fields for electron streaming in GaN**

The program tests the estimate F_low = p0/(e τ_sub) ≈ 23 kV/cm and F_high = p0/(e τ_emit) ≈ 460 kV/cm. Here p0 = √(2mE0) is the momentum at the phonon energy E0, m is the effective mass, and τ_sub and τ_emit are the scattering time below E0 and the phonon-emission time above it. It asserts that integrated motion reaches E0 at the stated times, and that quadrature reproduces the overshoot energy and the probability of a good cycle. Random flights of fast electrons must follow the energy-gain law that, for a parabolic band and a constant emission rate, puts runaway at F_high/√2, about 323 kV/cm. An ensemble simulation must satisfy power balance within 5 %, approach ideal streaming in the proper limit, and be most directed at an interior field of the five sampled. Closed polar emission and absorption rates are compared with angular golden-rule integrals. Of the five sampled fields, 46 kV/cm gives the most directed motion in this constant-rate model, with about half the ideal directedness. The largest polar friction is 119 kV/cm for the rough dielectric constants used. It also sizes neglected effects, among them phonon absorption at 450 K and the Fermi energy of a dense transistor channel.

## Numerical verification

```python
# Result under test: streaming of electrons in GaN is bounded by the crossover
# fields F_low = p0/(e tau_sub) and F_high = p0/(e tau_emit), p0 = sqrt(2 m E0).
# m: effective mass; E0: optical-phonon energy; tau_sub: scattering time below E0;
# tau_emit: phonon-emission time above E0. The crossovers are scales, not sharp
# edges: the program also finds how well electrons stream between them.
# Reduced units where stated: momentum in p0, energy in E0, time in p0/(eF).
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid
from scipy.optimize import brentq, minimize_scalar

e, hbar, kB, eps0 = sc.e, sc.hbar, sc.k, sc.epsilon_0
mass = 0.2 * sc.m_e
E0 = 0.092 * e
tau_sub, tau_emit = 0.2e-12, 10e-15
KV = 1e5                                  # one kV/cm in V/m
rng = np.random.default_rng(12345)

p0 = np.sqrt(2 * mass * E0)
v0 = p0 / mass
k0 = p0 / hbar
omega = E0 / hbar
F_low, F_high = p0 / (e * tau_sub), p0 / (e * tau_emit)
F_mid = np.sqrt(F_low * F_high)

# Integrate the motion and detect the phonon threshold from the kinetic energy.
for field, tau in ((F_low, tau_sub), (F_high, tau_emit)):
    def threshold(t, y):
        return 0.5 * mass * (y[1] * v0)**2 / E0 - 1
    threshold.terminal = True
    motion = solve_ivp(lambda t, y: [y[1], e * field * tau / (mass * v0)],
                       (0, 3), [0, 0], events=threshold, rtol=1e-9, atol=1e-11)
    assert abs(motion.t_events[0][0] - 1) < 1e-6
    distance = motion.y_events[0][0][0] * v0 * tau
    assert abs(e * field * distance / E0 - 1) < 1e-6

# Mean energy at emission, averaged over exponentially distributed delays.
def emission_energy(r):
    return 1 + 2 * r + 2 * r**2

for r in (0.05, 0.3, 1.0):
    mean = quad(lambda u: (1 + r * u)**2 * np.exp(-u), 0, np.inf)[0]
    assert abs(mean - emission_energy(r)) < 1e-7

# Good cycle from rest: no early collision, then emission between E0 and 2 E0.
def good_cycle(field):
    reach = np.exp(-F_low / field)
    return reach * (1 - np.exp(-(np.sqrt(2) - 1) * F_high / field))

for field in (F_low, F_mid, F_high):
    t = np.linspace(0, 1.6, 320001)
    energy = t**2
    hazard = np.where(energy < 1, F_low / field, F_high / field)
    survival = np.exp(-cumulative_trapezoid(hazard, t, initial=0))
    density = np.where((energy >= 1) & (energy < 2), hazard * survival, 0)
    assert abs(np.trapezoid(density, t) - good_cycle(field)) < 1e-3 \
        if hasattr(np, "trapezoid") else \
        abs(np.trapz(density, t) - good_cycle(field)) < 1e-3

best = minimize_scalar(lambda f: -good_cycle(f * KV), bounds=(30, 400),
                       method="bounded").x * KV
half_low = brentq(lambda f: good_cycle(f) - 0.5, 0.2 * F_low, best)
half_high = brentq(lambda f: good_cycle(f) - 0.5, best, F_high)

# Random flights of fast electrons: mean energy change per flight is 2 r^2 - 1.
def directions(n):
    c = 2 * rng.random(n) - 1
    phi = 2 * np.pi * rng.random(n)
    s = np.sqrt(1 - c**2)
    return np.array([s * np.cos(phi), s * np.sin(phi), c])

F_runaway = F_high / np.sqrt(2)
flight_change = {}
for r in (0.5, 0.9):
    n, flights = 200000, 20
    energy = np.full(n, 400.0)
    for _ in range(flights):
        p = np.sqrt(energy) * directions(n)
        p[2] += r * rng.exponential(size=n)
        energy = (p**2).sum(axis=0) - 1
        assert energy.min() > 1
    change = (energy.mean() - 400) / flights
    error = energy.std() / np.sqrt(n) / flights
    assert abs(change - (2 * r**2 - 1)) < 5 * error
    flight_change[r] = change
assert flight_change[0.5] < 0 < flight_change[0.9]

# Ensemble simulation in reduced units; the last group is the ideal limit.
multiples = np.array([0.5, 1, 2, 4, 8])
fields = multiples * F_low
t_sub = np.append(fields / F_low, 1e9)[:, None]
t_emit = np.append(fields / F_high, 0.005)[:, None]
groups, number, steps, skip = len(t_sub), 1200, 10000, 4000
dt = 0.05 * t_emit
chance_emit, chance_sub = 1 - np.exp(-0.05), 1 - np.exp(-dt / t_sub)
p = np.zeros((3, groups, number))
p[2] = rng.random((groups, number))
drift, square, emitted = np.zeros(groups), np.zeros(groups), np.zeros(groups)
for step in range(steps):
    p[2] += dt
    energy = p[0]**2 + p[1]**2 + p[2]**2
    above = energy > 1
    hit = rng.random(energy.shape) < np.where(above, chance_emit, chance_sub)
    if step >= skip:
        drift += (p[2] - dt / 2).mean(axis=1)
        square += (energy - p[2] * dt).mean(axis=1)
        emitted += (hit & above).mean(axis=1)
    g, i = np.nonzero(hit)
    size = np.sqrt(energy[g, i] - above[g, i])
    p[:, g, i] = size * directions(len(g))
kept = steps - skip
drift, square = drift / kept, square / kept
emission_rate = emitted / (kept * dt[:, 0])
directed = drift**2 / square
assert np.all(abs(emission_rate / (2 * drift) - 1) < 0.05)   # power balance
assert abs(drift[-1] - 0.5) < 0.03 and abs(directed[-1] - 0.75) < 0.05
assert 0 < np.argmax(directed[:5]) < 4                      # interior maximum

# Polar coupling with rough dielectric constants of GaN.
eps_inf, eps_static = 5.3, 8.9
kappa = 1 / eps_inf - 1 / eps_static
alpha = e**2 * kappa / (4 * np.pi * eps0 * hbar * v0)

def polar_emission(x):
    return 2 * alpha * omega * np.arcsinh(np.sqrt(x - 1)) / np.sqrt(x)

def polar_absorption(x):                  # per unit phonon occupation
    return 2 * alpha * omega * np.arcsinh(np.sqrt(x)) / np.sqrt(x)

def golden_rule(x, gain):                 # angular integral over final states
    a, b = np.sqrt(x), np.sqrt(x + gain)
    angle = quad(lambda c: 1 / (a*a + b*b - 2*a*b*c), -1, 1)[0] / k0**2
    coupling = e**2 * E0 * kappa / (2 * eps0)
    states = mass * b * k0 / (8 * np.pi**3 * hbar**2)
    return 2 * np.pi / hbar * coupling * states * 2 * np.pi * angle

for x in (1.2, 2.0, 5.0):
    assert abs(golden_rule(x, -1) / polar_emission(x) - 1) < 1e-6
for x in (0.1, 0.5, 0.9):
    assert abs(golden_rule(x, 1) / polar_absorption(x) - 1) < 1e-6

def friction(x):                          # mean loss per length, as a field
    return E0 * polar_emission(x) / (e * v0 * np.sqrt(x))

x_peak = minimize_scalar(lambda x: -friction(x) / KV, bounds=(1.01, 10),
                         method="bounded").x
F_polar = friction(x_peak)
scan = [E0 * golden_rule(x, -1) / (e * v0 * np.sqrt(x))
        for x in np.linspace(1.05, 6, 400)]
assert abs(max(scan) / F_polar - 1) < 1e-3

# Sizes of further neglected effects.
def occupation(T):
    return 1 / np.expm1(E0 / (kB * T))

mean_absorption = quad(lambda u: polar_absorption(u * u) / omega, 1e-9, 1)[0] * omega
density, phonon_life = 1e23, 1e-12        # m^-3 and s, rough
power_rate = e * fields[3] * drift[3] * v0 / E0
modes = 4 / 3 * np.pi * (2 * k0)**3 / (2 * np.pi)**3
hot_occupation = density * power_rate * phonon_life / modes
gap, valley, breakdown = 3.4, 1.5, 3.3e8  # eV, eV, V/m, rough
nonparabolic = (1 - mass / sc.m_e)**2 / gap
p0_factor = np.sqrt(1 + nonparabolic * E0 / e)
fermi_bulk = hbar**2 * (3 * np.pi**2 * density)**(2 / 3) / (2 * mass)
sheet = 1e17                              # m^-2
fermi_sheet = np.pi * hbar**2 * sheet / mass

print(f"mass {mass/sc.m_e:.2f} m_e, phonon energy {E0/e*1e3:.0f} meV")
print(f"tau_sub {tau_sub*1e12:.2f} ps, tau_emit {tau_emit*1e15:.0f} fs")
print(f"threshold momentum p0 = {p0:.3e} kg m/s")
print(f"threshold velocity = {v0*100:.3e} cm/s")
print(f"ideal streaming velocity = {v0*50:.3e} cm/s")
print(f"F_low = {F_low/KV:.1f} kV/cm, F_high = {F_high/KV:.0f} kV/cm")
print(f"F_low = {F_low/1e8:.4f} MV/cm, F_high = {F_high/1e8:.3f} MV/cm")
print(f"ratio F_high/F_low = {F_high/F_low:.1f}")
print("from rest: field, flight time, length, reach, good cycle, mean emission energy")
for name, f in (("F_low", F_low), ("F_mid", F_mid), ("F_high", F_high)):
    print(f" {name} {f/KV:.1f} kV/cm, {p0/(e*f)*1e15:.1f} fs, "
          f"{E0/(e*f)*1e9:.2f} nm, {np.exp(-F_low/f):.3f}, "
          f"{good_cycle(f):.3f}, {emission_energy(f/F_high):.2f} E0")
print(f"best good-cycle field = {best/KV:.0f} kV/cm, probability {good_cycle(best):.3f}")
print(f"good cycle above 1/2: {half_low/KV:.0f} to {half_high/KV:.0f} kV/cm")
print(f"constant-rate runaway field = {F_runaway/KV:.0f} kV/cm")
for r, change in flight_change.items():
    print(f" energy change per flight at {r:.1f} F_high: {change:+.2f} E0 "
          f"(law {2*r*r-1:+.2f})")
print("ensemble: field, drift velocity, directedness s, mean energy")
for j, f in enumerate(fields):
    print(f" {f/KV:.0f} kV/cm, {drift[j]*v0*100:.2e} cm/s, "
          f"{directed[j]:.2f}, {square[j]*E0/e*1e3:.0f} meV")
print(f" ideal-limit run: drift/v0 {drift[-1]:.3f}, s {directed[-1]:.2f}")
print(f"dielectric constants {eps_inf}, {eps_static}; polar coupling {alpha:.2f}")
print(f"polar emission time at 2 E0 = {1e15/polar_emission(2):.1f} fs")
print(f"largest polar friction = {F_polar/KV:.0f} kV/cm at {x_peak:.2f} E0")
for T in (300, 450):
    rate = occupation(T) * mean_absorption
    print(f"{T} K: occupation {occupation(T):.3f}, absorption time "
          f"{1e15/rate:.0f} fs, its crossover {p0*rate/e/KV:.0f} kV/cm")
print(f"hot phonons: density {density/1e6:.0e} cm^-3, life {phonon_life*1e12:.0f} ps, "
      f"field {fields[3]/KV:.0f} kV/cm")
print(f" added occupation, if spread evenly over q < 2 p0/hbar (much higher in the modes emitted most): {hot_occupation:.3f}")
print(f"nonparabolicity {nonparabolic:.2f} /eV, raises p0 by {(p0_factor-1)*100:.1f} %")
print(f"collision broadening hbar/tau_emit = {hbar/tau_emit/e*1e3:.0f} meV")
print(f"bulk Fermi energy = {fermi_bulk/e*1e3:.1f} meV")
print(f"channel Fermi energy at {sheet/1e4:.0e} cm^-2 = {fermi_sheet/e*1e3:.0f} meV")
print(f"upper valley {valley} eV (rough) = {valley*e/E0:.0f} phonon energies")
print(f"breakdown {breakdown/1e8:.1f} MV/cm (rough); F_high/breakdown = "
      f"{F_high/breakdown:.2f}")
print("checks complete")
```

Printed output:

```
mass 0.20 m_e, phonon energy 92 meV
tau_sub 0.20 ps, tau_emit 10 fs
threshold momentum p0 = 7.329e-26 kg m/s
threshold velocity = 4.023e+07 cm/s
ideal streaming velocity = 2.011e+07 cm/s
F_low = 22.9 kV/cm, F_high = 457 kV/cm
F_low = 0.0229 MV/cm, F_high = 0.457 MV/cm
ratio F_high/F_low = 20.0
from rest: field, flight time, length, reach, good cycle, mean emission energy
 F_low 22.9 kV/cm, 200.0 fs, 40.23 nm, 0.368, 0.368, 1.10 E0
 F_mid 102.3 kV/cm, 44.7 fs, 8.99 nm, 0.800, 0.674, 1.55 E0
 F_high 457.4 kV/cm, 10.0 fs, 2.01 nm, 0.951, 0.323, 5.00 E0
best good-cycle field = 85 kV/cm, probability 0.682
good cycle above 1/2: 33 to 237 kV/cm
constant-rate runaway field = 323 kV/cm
 energy change per flight at 0.5 F_high: -0.50 E0 (law -0.50)
 energy change per flight at 0.9 F_high: +0.64 E0 (law +0.62)
ensemble: field, drift velocity, directedness s, mean energy
 11 kV/cm, 1.11e+07 cm/s, 0.20, 34 meV
 23 kV/cm, 1.46e+07 cm/s, 0.33, 37 meV
 46 kV/cm, 1.70e+07 cm/s, 0.38, 44 meV
 91 kV/cm, 1.91e+07 cm/s, 0.35, 59 meV
 183 kV/cm, 2.27e+07 cm/s, 0.18, 161 meV
 ideal-limit run: drift/v0 0.498, s 0.73
dielectric constants 5.3, 8.9; polar coupling 0.42
polar emission time at 2 E0 = 13.8 fs
largest polar friction = 119 kV/cm at 1.72 E0
300 K: occupation 0.029, absorption time 308 fs, its crossover 15 kV/cm
450 K: occupation 0.103, absorption time 88 fs, its crossover 52 kV/cm
hot phonons: density 1e+17 cm^-3, life 1 ps, field 91 kV/cm
 added occupation, if spread evenly over q < 2 p0/hbar (much higher in the modes emitted most): 0.042
nonparabolicity 0.19 /eV, raises p0 by 0.9 %
collision broadening hbar/tau_emit = 66 meV
bulk Fermi energy = 3.9 meV
channel Fermi energy at 1e+13 cm^-2 = 120 meV
upper valley 1.5 eV (rough) = 16 phonon energies
breakdown 3.3 MV/cm (rough); F_high/breakdown = 0.14
checks complete
```
